## Appendix: Vibrational entropy of ordering and the shift of the transition temperature

### 1. Model, conventions and result

The system is a model alloy A₃B with the composition of Pd₃V, so that A stands for Pd and B for V. Its bond network, stiffnesses, lengths and energies are assumed, and the results belong to the model.

**Lattice.** The $N$ atoms occupy a simple cubic lattice. Springs join nearest neighbours, and each spring responds to displacements along its own bond. With $u$ the displacement component along the bond, the vibrational potential energy is

$$U=\tfrac12\sum_{b}\kappa_b\,(u_j-u_{j-1})^2 .$$

The first atom of every row is bound to a rigid wall, and the last atom is free. A row of $n$ atoms thus has $n$ bonds, and the crystal has $3N$ bonds for $3N$ displacement components. The number of wall bonds grows as $N^{2/3}$, so their share per atom vanishes as $N\to\infty$; all quantities per atom below are taken in this limit.

**Phases.** In the ordered phase, B occupies the sites whose three integer coordinates have the same parity. These are one quarter of the sites. A step to a neighbour changes one parity, so every neighbour of a B atom is an A atom. In the disordered phase, all arrangements with $N/4$ B atoms are equally probable. These two distributions do not change with temperature.

**Stiffness against length.** All bonds have length $L_{\rm o}$ in the ordered phase and $L_{\rm d}$ in the disordered phase. Both lengths are independent of temperature. A bond between species $i$ and $j$ has the stiffness

$$\kappa_{ij}(L)=\kappa_{ij}\,\exp\!\left[-g\,\frac{L-L_{\rm o}}{L_{\rm o}}\right],\qquad \delta=\frac{L_{\rm d}-L_{\rm o}}{L_{\rm o}},$$

where $\kappa_{ij}$ without an argument is the value at $L_{\rm o}$. The slope $g$ is the same for all three bond types, so the ratio

$$R=\frac{\kappa_{AA}\,\kappa_{BB}}{\kappa_{AB}^2}$$

does not depend on length.

**Conventions.** $\Delta X$ means $X$ of the disordered phase minus $X$ of the ordered phase, per atom. $\Delta E>0$ is the difference of the static energies at the two bond lengths. The pressure is zero, so the phases coexist when $\Delta F=0$. The nuclei obey classical statistics.

**Result.** The vibrational entropy of disordering is

$$\Delta S_{\rm vib}=-3k_B\,\Delta\langle\ln\omega\rangle
=k_B\left(\tfrac32\,g\,\delta-\tfrac{3}{32}\ln R\right), \tag{1}$$

with no dependence on the atomic masses. The transition temperature is

$$T_t=\frac{T_{\rm conf}}{1+\Delta S_{\rm vib}/\Delta S_{\rm conf}},\qquad T_{\rm conf}=\frac{\Delta E}{\Delta S_{\rm conf}} . \tag{2}$$

The configurational entropy follows from the number of arrangements and Stirling's formula:

$$\frac{\Delta S_{\rm conf}}{k_B}=\lim_{N\to\infty}\frac1N\ln\binom{N}{N/4}=2\ln2-\tfrac34\ln3 . \tag{3}$$

### 2. First derivation: normal modes and equal free energies

**Entropy from frequencies.** The classical partition function of one mode of angular frequency $\omega$ is

$$z=\frac{1}{2\pi\hbar}\int\! dp\,dq\;e^{-(p^2+\omega^2q^2)/2k_BT}=\frac{k_BT}{\hbar\omega}.$$

Its free energy is $-k_BT\ln z$, and its entropy is $k_B[1+\ln(k_BT/\hbar\omega)]$. Summation over the $3N$ modes and subtraction of the two phases at the same temperature leaves

$$\Delta S_{\rm vib}=-3k_B\,\Delta\langle\ln\omega\rangle ,$$

where the average runs over the modes and, in the disordered phase, over the arrangements.

**Masses.** Let $\Phi$ be the force-constant matrix and $M$ the diagonal mass matrix. The squared frequencies are the eigenvalues of $D=M^{-1/2}\Phi M^{-1/2}$, hence

$$\sum_s\ln\omega_s=\tfrac12\ln\det D=\tfrac12\ln\det\Phi-\tfrac32\sum_i\ln m_i .$$

The last sum depends on how many atoms of each species are present and not on where they sit. It cancels in the difference at fixed composition.

**Determinant of a row.** A spring couples displacements along its own row, so $\Phi$ consists of one block per row. In a row with bonds $\kappa_1,\dots,\kappa_n$, the extensions are $e_1=u_1$ and $e_j=u_j-u_{j-1}$, or $e=Bu$ with a lower triangular matrix $B$ whose diagonal entries are 1. The block is therefore

$$\Phi_{\rm row}=B^{T}\,{\rm diag}(\kappa_1,\dots,\kappa_n)\,B,\qquad \det\Phi_{\rm row}=\prod_{j=1}^{n}\kappa_j .$$

All stiffnesses are positive, so all frequencies are positive. For a given arrangement,

$$F_{\rm vib}=\frac{k_BT}{2}\sum_b\ln\kappa_b+C(T), \tag{4}$$

where $C(T)$ contains the masses and the temperature but not the arrangement. The units inside the logarithms are absorbed in $C$.

**Pair term.** Let $n_{AA}$, $n_{AB}$ and $n_{BB}$ be the numbers of bonds per atom. Each atom has six bond ends, so

$$2n_{AA}+n_{AB}=\tfrac{9}{2},\qquad 2n_{BB}+n_{AB}=\tfrac32 .$$

Elimination of $n_{AA}$ and $n_{BB}$ at fixed length gives

$$\sum_{ij}n_{ij}\ln\kappa_{ij}=\tfrac94\ln\kappa_{AA}+\tfrac34\ln\kappa_{BB}-\tfrac12\,n_{AB}\ln R . \tag{5}$$

Replacing two AB bonds by one AA and one BB bond lowers $n_{AB}N$ by 2. By (4) and (5) this changes the vibrational free energy by $(k_BT/2)\ln R$, which is called the pair term below.

**Bond counts.** In the ordered phase all six bonds of every B atom lead to A, so $n_{AB}=6\cdot\tfrac14=\tfrac32$. In the disordered phase a bond joins unlike atoms with probability $2\cdot\tfrac14\cdot\tfrac34$, so $n_{AB}=3\cdot\tfrac38=\tfrac98$. The difference is $\Delta n_{AB}=-\tfrac38$.

The change of length lowers the logarithm of each of the three bonds per atom by $g\delta$. With $\Lambda$ the mean of $\sum_b\ln\kappa_b$ per atom,

$$\Delta\Lambda=\tfrac{3}{16}\ln R-3g\delta . \tag{6}$$

There are three modes per atom, so $\Delta\langle\ln\omega\rangle=\Delta\Lambda/6$ and $\Delta S_{\rm vib}=-\tfrac12k_B\Delta\Lambda$. Insertion of (6) gives (1).

**Transition.** The mean classical vibrational energy is $3k_BT$ per atom in both phases and cancels. The free-energy difference is therefore

$$\Delta F=\Delta E-T(\Delta S_{\rm conf}+\Delta S_{\rm vib}).$$

Neither $\Delta E$ nor the two entropy differences depend on temperature. For $\Delta S_{\rm conf}+\Delta S_{\rm vib}>0$ there is one zero, at

$$T_t=\frac{\Delta E}{\Delta S_{\rm conf}+\Delta S_{\rm vib}} .$$

Division of numerator and denominator by $\Delta S_{\rm conf}$ gives (2).

### 3. Second derivation: equipartition and the coexistence line

This route switches the stiffness differences on gradually and follows the transition temperature on the way.

**Switching.** Let $\kappa_0$ be a reference stiffness, and give every bond the stiffness

$$\kappa_b(\lambda)=\kappa_0^{\,1-\lambda}\,\kappa_b^{\,\lambda},\qquad 0\le\lambda\le1 .$$

The static energies, bond lengths and distributions of arrangements are held fixed. At $\lambda=0$ all springs are equal. The integral over positions is then the same for every arrangement, and the integral over momenta depends on the composition alone. The vibrational parts cancel, which leaves $\Delta F=\Delta E-T\Delta S_{\rm conf}$. The transition lies at $T_{\rm conf}$.

**Work of stiffening.** The change from the displacements of a row to its extensions $e_j$ has unit Jacobian, and the extensions range independently over all real values. The generalised equipartition theorem, $\langle e_b\,\partial U/\partial e_b\rangle=k_BT$, then gives

$$\left\langle\tfrac12\kappa_b e_b^2\right\rangle=\tfrac12k_BT .$$

The derivative of a free energy with respect to a parameter is the mean derivative of the Hamiltonian. Hence

$$\frac{\partial F_{\rm vib}}{\partial\lambda}=\sum_b\left\langle\tfrac12e_b^2\right\rangle\frac{d\kappa_b}{d\lambda}
=\frac{k_BT}{2}\sum_b\ln\frac{\kappa_b}{\kappa_0}. \tag{7}$$

The masses do not enter.

**Sum over bonds by occupation numbers.** Let $p_i=1$ if site $i$ holds B and $p_i=0$ if it holds A. At length $L_{\rm o}$,

$$\ln\kappa_b=\ln\kappa_{AA}+(p_i+p_j)\ln\frac{\kappa_{AB}}{\kappa_{AA}}+p_ip_j\ln R ,$$

as the three cases $p_i+p_j=0,1,2$ confirm. The first two terms, summed over the crystal, depend per atom on the composition alone. The mean of $p_ip_j$ over neighbours is 0 in the ordered phase and $\tfrac1{16}$ in the disordered phase. Three bonds per atom contribute $\tfrac3{16}\ln R$ to the difference, and the change of length adds $-3g\delta$. The difference of (7) per atom is thus

$$\frac{\partial\Delta F}{\partial\lambda}=\frac{k_BT}{2}\left(\tfrac3{16}\ln R-3g\delta\right)\equiv-T\sigma,\qquad
\sigma=k_B\left(\tfrac32g\delta-\tfrac3{32}\ln R\right). \tag{8}$$

**Meaning of $\sigma$.** Since $\Delta S=-\partial\Delta F/\partial T$, equation (8) yields $\partial\Delta S/\partial\lambda=\sigma$. Integration from $\lambda=0$ gives

$$\Delta S(\lambda)=\Delta S_{\rm conf}+\lambda\sigma ,$$

so $\sigma$ is the vibrational entropy difference at full stiffness contrast, $\sigma=\Delta S_{\rm vib}$.

**Link to the frequencies.** For the vector $v$ of mass-weighted displacements, $U=\tfrac12v^TDv$, and equipartition gives $\langle vv^T\rangle=k_BTD^{-1}$. The derivative in (7) can therefore also be written, with Jacobi's formula for the determinant, as

$$\frac{\partial F_{\rm vib}}{\partial\lambda}=\frac{k_BT}{2}\,{\rm tr}\!\left(D^{-1}\frac{\partial D}{\partial\lambda}\right)=\frac{k_BT}{2}\frac{\partial\ln\det D}{\partial\lambda}=k_BT\sum_s\frac{\partial\ln\omega_s}{\partial\lambda}.$$

At $\lambda=0$ both phases have the same force constants and the same product of masses, so $\det D$ is the same and $\Delta\langle\ln\omega\rangle=0$. Integration to $\lambda=1$ gives $-T\sigma=3k_BT\,\Delta\langle\ln\omega\rangle$, which completes (1).

**Coexistence line.** Along the line of transition temperatures $T(\lambda)$ the difference $\Delta F$ remains zero:

$$0=d\Delta F=-\Delta S\,dT-T\sigma\,d\lambda ,$$

$$\frac{d\ln T}{d\lambda}=-\frac{\sigma}{\Delta S_{\rm conf}+\lambda\sigma}. \tag{9}$$

The denominator is positive on the whole interval if it is positive at both ends. Integration from $T(0)=T_{\rm conf}$ gives

$$\ln\frac{T_t}{T_{\rm conf}}=-\ln\!\left(1+\frac{\sigma}{\Delta S_{\rm conf}}\right),$$

which is (2).

### 4. Evaluation for the model

The assumed stiffnesses at $L_{\rm o}$ are $\kappa_{AA}=$ 40 N/m, $\kappa_{BB}=$ 30 N/m and $\kappa_{AB}=$ 50 N/m. The assumed slope is $g=$ 12, the assumed lengthening on disordering is $\delta=$ 0.5 %, and the assumed energy difference is $\Delta E=$ 50 meV per atom. In the disordered phase the stiffnesses become 37.7 N/m, 28.3 N/m and 47.1 N/m in the same order.

From these values $\ln R=$ −0.734, and (3) gives $\Delta S_{\rm conf}=$ 0.562 $k_B$. The length term contributes 0.0900 $k_B$ to $\Delta S_{\rm vib}$, and the pair term contributes 0.0688 $k_B$. Their sum is 0.159 $k_B$ per atom.

| Vibrational terms included | Transition temperature (K) |
|---|---|
| none | 1032 |
| pair term | 919.3 |
| pair and length terms | 804.6 |

Both terms favour disorder here and lower the transition temperature. In general, (1) and (2) give a lowering when $g\delta>\tfrac1{16}\ln R$ and a rise when the inequality is reversed, provided the total entropy difference remains positive. The latent heat $T_t(\Delta S_{\rm conf}+\Delta S_{\rm vib})$ equals $\Delta E$ in either case.

A row of four atoms shows the cancellation of the masses. Take 106.42 amu for A and 50.94 amu for B, and let the wall bond have stiffness $\kappa_{AB}$. Counted from the wall, the order A–B–A–B has three AB bonds between atoms, while A–A–B–B has one bond of each type. Diagonalisation of the two mass-weighted matrices gives a change of $\sum_s\ln\omega_s$ by −0.367 from the first row to the second. This is $\tfrac12\ln R$, the pair term divided by $k_BT$.

### 5. What each route assumes

**Both routes** assume classical nuclei, harmonic springs along the rows, and zero pressure. Both take the distribution of arrangements and the bond length of each phase as independent of temperature. These premises make $\Delta E$, $\Delta S_{\rm conf}$ and $\Delta S_{\rm vib}$ constants, so that the same $\Delta E$ stands in $T_{\rm conf}$ and in $T_t$. Both also use one slope $g$ for the three bond types. With separate slopes $g_{ij}$, the term $3g\delta$ is replaced by $\delta\sum_{ij}n_{ij}g_{ij}$ with the bond counts of the disordered phase.

**The first route** assumes that all mode frequencies are positive, and it obtains the bond product from a square, triangular matrix $B$. It compares the two phases at their final stiffnesses, so it needs no intermediate states. Its steps from the mode entropy to $-3k_B\Delta\langle\ln\omega\rangle$ and the cancellation of the masses do not use the row structure. They hold for any stable harmonic crystal under classical statistics at fixed composition.

**The second route** assumes that the extensions are independent coordinates, so that each bond stores $\tfrac12k_BT$ on average. It also needs a continuous family of stiffnesses on which both phases remain defined and $\Delta S$ remains positive. It finds the bond form of the entropy without frequencies or the determinant of the force-constant matrix, and uses the matrix $D$ to connect that form with $\Delta\langle\ln\omega\rangle$.

The bond formula rests in both routes on having as many bonds as displacement components. In a network with more bonds than components, $B$ is not square and the extensions are linked by linear constraints, so neither argument for (4) applies. Equation (2) remains valid there if $\Delta S_{\rm vib}$ is computed from the frequencies and the common premises hold.